# Fall of the GaAsN conduction edge by band anticrossing

## Problem

A GaAsN layer has nitrogen on a fraction $x=0.01$ of its anion sites, placed at random. The host conduction edge at zone centre is $E_M=1.42$ eV and an isolated nitrogen atom has a level at $E_N=1.65$ eV. Both are measured from the top of the valence band, which is held fixed. A nitrogen orbital couples to the host orbital on its own site with strength $C=2.7$ eV.

Show that, in the two-level band anticrossing model, the lower conduction edge falls by 0.18 eV. Find how much nitrogen character the edge state has, and decide how far the number can be trusted for a real layer.

Two conventions matter. The fraction $x$ counts anion sites, not all atoms. The level $E_N$ is a dressed level: it already contains the shift that an isolated nitrogen atom receives from host states away from zone centre. Since the valence top is fixed, the fall of the edge is also the fall of the gap.

## A first estimate by scaling

Let a crystal have $N_c$ anion sites, of which $M=xN_c$ hold nitrogen. The host state at zone centre is spread evenly, with amplitude $1/\sqrt{N_c}$ on each site, so its coupling to one nitrogen orbital is $C/\sqrt{N_c}$. This vanishes for a large crystal, but there are $M$ such orbitals. When they act in phase, the squares of their couplings add:

$$V^2=M\,\frac{C^2}{N_c}=C^2x,\qquad V=C\sqrt{x}=2.7\times0.1=0.27\ \text{eV}.$$

The given 2.7 eV is therefore not the matrix element between the two levels. The matrix element is ten times smaller at this composition.

The other energy is the separation

$$\Delta=E_N-E_M=1.65-1.42=0.23\ \text{eV}.$$

Call the fall of the lower edge $\delta$. Two simple limits give its scale.

- If $V\ll\Delta$, second-order perturbation theory gives $\delta\approx V^2/\Delta$, which is proportional to $x$.
- If $V\gg\Delta$, the levels are nearly degenerate on the scale of the coupling, and $\delta\approx V$, which is proportional to $\sqrt{x}$.

For the present numbers these estimates are

$$\frac{V^2}{\Delta}=\frac{0.0729}{0.23}=0.317\ \text{eV},\qquad V=0.27\ \text{eV}.$$

The ratio $V/\Delta$ is about 1.2, so neither limit applies well. Scaling says that the fall is a few tenths of an eV, but it does not settle the first digit.

## Solution

### Reduction to two levels

Write an eigenstate as $\sum_k b_k|k\rangle+\sum_i a_i|i\rangle$, where $|k\rangle$ are the host band states with energies $E_k$, $|i\rangle$ is the nitrogen orbital at site $\mathbf R_i$, and $E_b$ is its bare energy. The state $k=0$ has energy $E_M$, and all other host states lie higher. Projecting the Schrödinger equation on each basis state gives

$$(E-E_k)\,b_k=\frac{C}{\sqrt{N_c}}\sum_i e^{-i\mathbf k\cdot\mathbf R_i}a_i,$$

$$(E-E_b)\,a_i=\frac{C}{\sqrt{N_c}}\sum_k e^{i\mathbf k\cdot\mathbf R_i}b_k .$$

Solve the first equation for every $b_k$ with $k\neq0$ and insert the result in the second:

$$(E-E_b)\,a_i=\frac{C}{\sqrt{N_c}}\,b_0+C^2\sum_j G'(\mathbf R_i-\mathbf R_j;E)\,a_j,$$

$$G'(\mathbf R;E)=\frac1{N_c}\sum_{k\neq0}\frac{e^{i\mathbf k\cdot\mathbf R}}{E-E_k}.$$

No approximation has been made up to here. The model now makes two.

First, the term $j=i$ shifts each nitrogen level. It is evaluated at $E=E_M$ and absorbed in the dressed level,

$$E_N=E_b-\frac{C^2}{N_c}\sum_{k\neq0}\frac1{E_k-E_M}.$$

The shift is downward, because the eliminated states lie above $E_M$ and push the nitrogen level down.

Second, the terms $j\neq i$, which carry nitrogen–nitrogen interaction through the host, are dropped. For random sites their average is small. Summing $G'(\mathbf R;E)$ over all lattice vectors gives zero, because the $k=0$ term is absent. The average over $\mathbf R\neq0$ is then $-G'(0;E)/(N_c-1)$. With $M-1$ partners, their mean total is about $-xG'(0;E)$, which is 1% of the dressing term. The fluctuations about this mean are much larger than the mean itself. On the cubic lattice used below, the summed interaction varies from one nitrogen site to another with a standard deviation of 0.05 to 0.06 eV at the energy of the alloy edge, against a mean of about 0.004 eV. Their effect on the edge is examined below.

What remains is

$$(E-E_M)\,b_0=\frac{C}{\sqrt{N_c}}\sum_i a_i,\qquad (E-E_N)\,a_i=\frac{C}{\sqrt{N_c}}\,b_0 .$$

Define the amplitude of the symmetric nitrogen state, $a_S=M^{-1/2}\sum_i a_i$. In the first equation $\sum_i a_i=\sqrt M\,a_S$. Summing the second over $i$ and dividing by $\sqrt M$ gives a factor $M/\sqrt M=\sqrt M$ on the right. Since $C\sqrt{M/N_c}=C\sqrt x=V$,

$$(E-E_M)\,b_0=V a_S,\qquad (E-E_N)\,a_S=V b_0 .$$

The other $M-1$ combinations have $\sum_i a_i=0$. They do not couple to the zone-centre state and stay at $E_N$. Diagonalizing the matrix for one host state and 40 nitrogen levels among 4000 sites shows this: 39 states remain at $E_N$, and the lowest level is 1.2415 eV.

### The lower edge

Multiplying the two equations and cancelling $a_Sb_0$, which is nonzero when $V\neq0$, gives

$$(E-E_M)(E-E_N)=V^2 .$$

Expanded, this is

$$E^2-(E_M+E_N)E+E_ME_N-V^2=0 .$$

The quadratic formula contains $(E_M+E_N)^2-4E_ME_N+4V^2=(E_N-E_M)^2+4V^2$ under the root. Hence

$$E_\pm=\frac{E_M+E_N}{2}\pm\sqrt{\left(\frac{E_N-E_M}{2}\right)^2+C^2x}.$$

The mean of the levels is 1.535 eV and half their separation is 0.115 eV. The root is

$$\sqrt{0.115^2+0.27^2}=\sqrt{0.013225+0.0729}=0.2935\ \text{eV}.$$

Therefore

$$E_-=1.535-0.2935=1.2415\ \text{eV},$$

$$\delta=E_M-E_-=1.42-1.2415=0.1785\ \text{eV}\approx0.18\ \text{eV}.$$

This is the required result. The upper edge is at $E_+=1.8285$ eV. It lies as far above $E_N$ as $E_-$ lies below $E_M$, because the coupling leaves the sum of the two energies unchanged.

With $\lambda=hc/E$, the gap wavelength moves from 873 nm in the host to 999 nm in the alloy.

### Character of the edge state

Put $E=E_M-\delta$ in the first of the two coupled equations. It gives $a_S/b_0=-\delta/V$. The nitrogen share of the normalized state is

$$w_N=\frac{a_S^2}{a_S^2+b_0^2}=\frac{\delta^2}{\delta^2+V^2}.$$

The equation for the levels, written in terms of $\delta$, is $\delta(\delta+\Delta)=V^2$. Using it in the denominator,

$$w_N=\frac{\delta^2}{\delta^2+\delta(\delta+\Delta)}=\frac{\delta}{2\delta+\Delta}=\frac{0.1785}{0.587}=0.304 .$$

The edge state is thus about 70% host and 30% nitrogen. The share grows with $x$ and tends to one half when $V\gg\Delta$.

The same equation gives the sensitivities. Differentiating $\delta^2+\delta\Delta=C^2x$ with respect to $x$ at fixed levels yields $(2\delta+\Delta)\,d\delta/dx=C^2$, so

$$\frac{\partial E_-}{\partial x}=-\frac{C^2}{2\delta+\Delta}=-\frac{7.29}{0.587}=-12.42\ \text{eV}.$$

An increase of $x$ by 0.001 lowers the edge by 0.012 eV.

Differentiating with respect to $\Delta$ at fixed $V$ yields $(2\delta+\Delta)\,d\delta/d\Delta+\delta=0$, or $d\delta/d\Delta=-w_N$. Since $E_-=E_M-\delta$ and $\Delta=E_N-E_M$,

$$\frac{\partial E_-}{\partial E_N}=w_N,\qquad \frac{\partial E_-}{\partial E_M}=1-w_N .$$

A shift of either original level reaches the edge in proportion to that level's share of the state.

## Comparison of the estimate and the solution

The relation $\delta=V^2/(\Delta+\delta)$ shows what the perturbative estimate misses. The energy denominator is not the original separation $\Delta$, but the distance from the displaced edge to the nitrogen level. Here it is $0.23+0.1785=0.4085$ eV instead of 0.23 eV. The perturbative 0.317 eV is consequently 78% above the model's solution. The strong-coupling estimate, 0.27 eV, is 51% above it.

Both estimates are upper bounds within the model. Since $\delta>0$, the relation gives $\delta<V^2/\Delta$, and $\delta^2<V^2$ gives $\delta<V$. Inserting $\delta<V$ in the denominator also gives a lower bound, $V^2/(\Delta+V)=0.0729/0.50=0.146$ eV.

The next terms make both limits more useful. Write

$$\delta=-\frac{\Delta}{2}+\sqrt{\frac{\Delta^2}{4}+V^2}.$$

For $V\gg\Delta/2$, take $V$ out of the root and use $\sqrt{1+u}\approx1+u/2$ with $u=\Delta^2/4V^2$:

$$\delta\approx V-\frac{\Delta}{2}+\frac{\Delta^2}{8V}
=0.27-0.115+0.0245=0.1795\ \text{eV}.$$

This is about 0.001 eV above the solution. The main fault of the estimate $\delta\approx V$ was the omission of half the level separation.

For $V\ll\Delta/2$, take $\Delta/2$ out instead and use $\sqrt{1+u}\approx1+u/2-u^2/8$ with $u=4V^2/\Delta^2$:

$$\delta\approx\frac{V^2}{\Delta}-\frac{V^4}{\Delta^3}.$$

At $x=0.001$ the first term is 0.0317 eV and the two terms together give 0.0273 eV, against 0.0282 eV from the full formula. The change of regime is near $V=\Delta/2$, or $x=(0.115/2.7)^2\approx0.0018$. The example, with 1% nitrogen, lies well past it.

The solution therefore bends away from a straight line in $x$. The falls at $x=0.005$, 0.01 and 0.02 are 0.108, 0.178 and 0.284 eV. Doubling the nitrogen content from 1% to 2% multiplies the fall by about 1.6, not by 2.

## How far the two-level model holds

### Random sites and the rest of the host band

The reduction was tested on a periodic cubic lattice of 8000 sites with 80 nitrogen orbitals on random sites. It has one site per anion volume and a hopping energy of 4.49 eV, which reproduces a rough GaAs electron mass of 0.067 free-electron masses. The bare nitrogen level was set at 2.042 eV, so that the dressing formula above returns 1.65 eV. The lattice keeps the whole band and the nitrogen–nitrogen interaction through it. It does not reproduce the zinc-blende bands.

Over ten random arrangements the lowest level has a mean of 1.244 eV and a standard deviation of 0.003 eV. The mean is 0.002 eV above the two-level result, an offset comparable to the sampling error. Other arrangements and cells of up to 216000 sites give means between 1.242 and 1.244 eV. The zone-centre host weight is 0.680 on average, against 0.696 in the two-level model. For this lattice, the omitted terms taken together hardly move the edge. The agreement relies on the width of the band, which is $12\times4.49\approx54$ eV here, whereas the lowest conduction band of GaAs is a few eV wide. If the band energies $\varepsilon$ are compressed to $\varepsilon/(1+\varepsilon/W)$, which keeps the zone-centre mass, and the bare level is reset to give the same dressed level, the fall shrinks to 0.16 eV for a band 5.4 eV wide and to 0.14 eV for a band 2.8 eV wide. The weight belongs to this cell size: a larger cell has more host states close to zone centre, and disorder mixes some of them into the edge state. In a cell of 216000 sites the weight has dropped to about 0.61.

### Change of dressing with energy

The dressing was evaluated at $E_M$, but the alloy edge lies lower, at $E_M-\delta$. Take a parabolic host band, $\varepsilon=E_k-E_M=\alpha k^2$ with $\alpha=\hbar^2/2m$, and a volume $\Omega$ per anion site. The number of states per site and spin is $\Omega k^2dk/2\pi^2$. Since $k^2dk=\sqrt\varepsilon\,d\varepsilon/(2\alpha^{3/2})$, the density of states is

$$\rho(\varepsilon)=\rho_0\sqrt\varepsilon,\qquad \rho_0=\frac{\Omega}{4\pi^2\alpha^{3/2}}.$$

The downward push on the nitrogen level is $C^2\int\rho\,d\varepsilon/\varepsilon$ at $E_M$ and $C^2\int\rho\,d\varepsilon/(\varepsilon+\delta)$ at the alloy edge. The second is smaller, so the level seen from the edge is higher by

$$C^2\rho_0\int_0^\infty\sqrt\varepsilon\left(\frac1\varepsilon-\frac1{\varepsilon+\delta}\right)d\varepsilon
=C^2\rho_0\int_0^\infty\frac{\delta\,d\varepsilon}{\sqrt\varepsilon\,(\varepsilon+\delta)}
=\pi C^2\rho_0\sqrt\delta .$$

The last step uses $\varepsilon=u^2$, which turns the integral into $2\delta\int_0^\infty du/(u^2+\delta)=\pi\sqrt\delta$. The rise is 0.026 eV. Multiplied by $w_N=0.304$, it should lift the edge by about 0.008 eV. Solving the level equation with this energy-dependent dressing gives 0.007 eV. This estimate treats each nitrogen atom as isolated in an undisturbed host, and it counts only the light zone-centre valley. The heavier L and X valleys of GaAs lie roughly 0.3 and 0.5 eV higher. If they couple with the same $C$, the rise grows to about 0.07 to 0.12 eV and the lift of the edge to about 0.02 to 0.03 eV, depending on where the valleys are cut off.

The isolated nitrogen level also lies inside the host continuum. The golden rule gives it a half width $\pi C^2\rho(\Delta)=0.029$ eV. This broadens the level at 1.65 eV. It is not a width of the lower edge, which lies below the undisturbed host band.

### A real layer

The model contains no strain, but a film grown on GaAs and held to its in-plane lattice constant is strained. Assume, as inputs for an estimate, cubic lattice constants of 0.565 nm for GaAs and 0.450 nm for GaN. Linear interpolation then gives a tensile in-plane strain $e$ of about 0.20% (0.00204 before rounding). Zero stress along the growth direction fixes the strain there at $-2re$, where $r=C_{12}/C_{11}\approx0.45$ is the ratio of elastic constants. The relative volume change is $2e(1-r)$. A rough gap deformation potential of $-8.0$ eV then changes the gap by

$$-8.0\times2\times0.00204\times0.55=-0.018\ \text{eV}.$$

The shear part of the strain raises the light-hole band. It is set by the difference between the in-plane strain and the strain along the growth direction, $e-(-2re)=e(1+2r)=1.9\,e$. With a rough shear potential of $-1.7$ eV, and with coupling to the split-off band neglected, this changes the gap by $-1.7\times0.00204\times1.9=-0.007$ eV. Strain thus lowers the gap by about 0.025 eV in total, if the alloy gap follows the GaAs deformation potentials in full. If the hydrostatic part instead moves only the host level $E_M$, with $E_N$ fixed, the host share of the edge state reduces that part to about 0.013 eV and the total to about 0.02 eV.

The host edge itself also moves with composition. An assumed slope of $-1.5$ eV per unit $x$ lowers $E_M$ by 0.015 eV and the alloy edge by 0.011 eV. Neither the size nor the sign of this slope is derived here. Linear interpolation of the gap toward cubic GaN (about 3.2 eV) would give about $+1.8$ eV and raise the edge by 0.012 eV. Warming by 50 K, at a rough host slope of $-0.45$ meV/K and with $E_N$ held fixed, lowers the edge by a further 0.016 eV.

At fixed temperature, strain and composition together would bring the gap from 1.24 eV to about 1.21 eV with the negative slope, or to about 1.23 eV with the positive one. These corrections should be added only if $C$ and $E_N$ describe an unstrained layer with a fixed host edge. If the parameters were fitted to gaps of strained films, part of the corrections is already in them.

Close nitrogen pairs are a further limit. Each anion site has 12 nearest anion neighbours, so at 1% nitrogen the chance that a given nitrogen atom has at least one nitrogen neighbour is $1-0.99^{12}\approx0.11$. Direct coupling within such pairs is absent from both the two-level model and the lattice test, and its effect on the edge is not sized here.

The fall of 0.18 eV is the answer of the model for the stated parameters. The largest of the neglected effects that were sized are between about 0.01 and 0.04 eV and have both signs, so the second decimal should not be read as a prediction for a particular film. The computed values are collected in the numerical output below.

## Table of computed values

```
Host edge E_M: 1.42 eV
Nitrogen level E_N: 1.65 eV
Coupling constant C: 2.7 eV
Nitrogen fraction x: 0.010
Matrix element C sqrt(x): 0.270 eV
Mean of the two levels: 1.535 eV
Half separation: 0.115 eV
Square root term: 0.2935 eV
Lower edge E_minus: 1.2415 eV
Upper edge E_plus: 1.8285 eV
Fall of lower edge: 0.1785 eV
Lowest level, explicit 41-state matrix: 1.2415 eV
Uncoupled nitrogen states in that matrix: 39
Nitrogen share of lower state: 0.304
Slope dE_minus/dx: -12.42 eV
Second-order perturbative fall: 0.317 eV
Fall at x = 0.001: 0.0282 eV
Fall at x = 0.005: 0.1079 eV
Fall at x = 0.02: 0.2838 eV
Wavelength at host gap: 873 nm
Wavelength at alloy gap: 999 nm
Lattice test: host sites 8000 nitrogen sites 80 samples 10
Rough electron mass used: 0.067 electron masses
Lattice hopping: 4.49 eV
Lattice bare nitrogen level: 2.042 eV
Lattice lowest level, mean: 1.2437 eV
Lattice lowest level, standard deviation: 0.0028 eV
Lattice zone-centre host weight, mean: 0.680
Two-level host weight: 0.696
Half width of isolated resonant level: 0.029 eV
Rise of dressed level seen at E_minus: 0.026 eV
Edge shift, isolated-impurity self-energy: 0.0074 eV
Rough lattice constant GaAs: 0.565 nm
Rough lattice constant cubic GaN: 0.450 nm
Rough stiffness ratio C12/C11: 0.45
Rough gap deformation potential: -8.0 eV
Rough shear deformation potential: -1.7 eV
Tensile strain of film on GaAs: 0.204 %
Gap shift, hydrostatic strain: -0.018 eV
Gap shift, light-hole rise: -0.007 eV
Rough host edge slope with x: -1.5 eV
Edge shift from host composition slope: -0.011 eV
Rough host edge thermal slope: -0.45 meV/K
Temperature rise considered: 50 K
Edge shift from that temperature rise: -0.016 eV
Edge shift for x larger by 0.001: -0.012 eV
```
